# Edge-bond correction and the three gap families of armchair graphene ribbons

An armchair graphene nanoribbon with $N$ rows of atoms across its width is called an $N$-AGNR. Its tight-binding gap depends on the remainder of $N$ after division by 3, and on how strongly the atoms along the two edges are bonded. This derivation obtains the gap to first order in the change of the edge bonds, then finds a range of that change in which the three families have a definite order.

## 1. Model and conventions

The premises are:

- Each carbon atom carries one $\pi$ orbital. Orbitals on different atoms are orthogonal, and all on-site energies are equal and set to zero.
- Only nearest neighbours are coupled. The matrix element is $-t$ with $t>0$, except on the edge dimers defined below.
- There is one electron per orbital, and spin enters only as a twofold degeneracy.
- The ribbon is infinitely long, with $N\ge 2$.

Let $x$ run along the ribbon and let $a$ be the bond length, the same for all bonds. The rows $j=1,\dots,N$ run parallel to $x$. One period $L=3a$ contains one atom $A_j$ and one atom $B_j$ of each row. Atom $A_j$ has these neighbours:

- $B_j$ in its own row, displaced by $+a$ along $x$. This pair is the dimer of row $j$.
- $B_{j-1}$ and $B_{j+1}$ in the adjacent rows, displaced by $-a/2$ along $x$.

Rows 0 and $N+1$ do not exist, so amplitudes there are zero. The dimers of rows 1 and $N$ are the edge dimers. Their matrix element is $-t(1+\delta)$, with $\delta>0$ for a strengthened bond.

Write the Bloch amplitudes as $a_j e^{ikx}$ and $b_j e^{ikx}$, with $x$ the position of the atom. The equation on $A_j$ contains the factor $e^{ika}$ for the dimer and $e^{-ika/2}$ for the other two bonds. Absorbing $e^{ika}$ into $b_j$ leaves

$$E a_j=-t\left[(1+\delta_j)b_j+e^{-i\varphi}(b_{j-1}+b_{j+1})\right],\qquad \varphi=\frac{3ka}{2}=\frac{kL}{2},$$

$$E b_j=-t\left[(1+\delta_j)a_j+e^{i\varphi}(a_{j-1}+a_{j+1})\right],$$

where $\delta_1=\delta_N=\delta$ and all other $\delta_j$ vanish. The Brillouin zone $|k|\le\pi/L$ corresponds to $|\varphi|\le\pi/2$.

Changing the sign of all $b_j$ turns a solution with energy $E$ into one with energy $-E$. The spectrum is therefore symmetric about zero. With one electron per orbital the lower half of the states is filled, so the gap is twice the smallest $|E|$.

## 2. Uniform ribbon: transverse modes

Set $\delta=0$ first. The sum over adjacent rows is diagonalised by sine functions, because

$$\sin[(j-1)\theta]+\sin[(j+1)\theta]=2\cos\theta\,\sin(j\theta).$$

The sine vanishes at $j=0$. It also vanishes at $j=N+1$ if

$$\theta_r=\frac{r\pi}{N+1},\qquad r=1,\dots,N.$$

To normalise the modes, use $\sin^2(j\theta_r)=\tfrac12[1-\cos(2j\theta_r)]$. The sum of $e^{2ij\theta_r}$ over $j=0,\dots,N$ is a geometric series whose ratio is an $(N+1)$-th root of unity different from 1, so it vanishes. Hence the cosines sum to $-1$ over $j=1,\dots,N$, and

$$\sum_{j=1}^{N}\sin^2(j\theta_r)=\frac{N+1}{2},\qquad u_j^{(r)}=\sqrt{\frac{2}{N+1}}\,\sin(j\theta_r).$$

These are $N$ eigenvectors of a real symmetric matrix with distinct eigenvalues $2\cos\theta_r$, so they form an orthonormal basis. For each mode the two equations reduce to a $2\times2$ problem with off-diagonal element $-t\,m_r$:

$$E=\pm t|m_r|,\qquad m_r=1+2\cos\theta_r\,e^{-i\varphi}.$$

**Where is the band edge?** If $\cos\theta_r\ge0$, then $|m_r|^2=1+4\cos\theta_r\cos\varphi+4\cos^2\theta_r\ge1$ throughout the zone. If $\cos\theta_r=-b$ with $0<b<1$, then

$$|m_r|^2=(1-2b)^2+8b\sin^2\frac{\varphi}{2}.$$

This is smallest at $\varphi=0$, where $|m_r|=|1-2b|<1$. The mode $r=N$ belongs to this second group for every $N\ge2$. The gap therefore lies at $k=0$, and

$$E_g^0=2t\min_r|1+2\cos\theta_r|.$$

## 3. Which mode sets the gap?

The function $1+2\cos\theta$ vanishes at $\theta=2\pi/3$ and decreases on $(0,\pi)$. The competition is therefore between the allowed angles next to $2\pi/3$ on either side. Their distances from it are compared through

$$|1+2\cos\theta|=\left|\int_{2\pi/3}^{\theta}2\sin x\,dx\right|.$$

Let $\varepsilon=\pi/[3(N+1)]$, one third of the spacing of the allowed angles, and let $p\ge1$ be an integer. The point $2\pi/3$ corresponds to $r=2(N+1)/3$.

**$N=3p$.** Here $2(N+1)/3=2p+\tfrac23$.

- Mode $r=2p+1$ lies above $2\pi/3$ by $\varepsilon$. There $\sin x\le\sqrt3/2$, so its value is at most $\sqrt3\,\varepsilon$.
- Mode $r=2p$ lies below by $2\varepsilon$. Between $\pi/3$ and $2\pi/3$, $\sin x\ge\sqrt3/2$, so its value is at least $2\sqrt3\,\varepsilon$.

Mode $2p+1$ sets the gap.

**$N=3p+1$.** Here $2(N+1)/3=2p+\tfrac43$.

- Mode $r=2p+1$ lies below by $\varepsilon$. Since $\sin x<1$ between $\pi/2$ and $2\pi/3$, its value is less than $2\varepsilon$.
- Mode $r=2p+2$ lies above by $2\varepsilon$. Since $\varepsilon\le\pi/15$, the interval ends below $5\pi/6$, where $\sin x\ge\tfrac12$. Its value is at least $2\varepsilon$.

Mode $2p+1$ again sets the gap.

**$N=3p+2$.** Here $2(N+1)/3=2p+2$ is an integer. Mode $r=2p+2$ lies at $2\pi/3$, and the uniform ribbon has no gap.

In each case one mode, called $r_*$, is strictly lowest in $|E|$ at $k=0$.

## 4. First-order effect of the edge dimers

The edge dimers add $\delta P$ to the row matrix, where $P$ is diagonal with entries 1 in rows 1 and $N$ and zeros elsewhere. Since $\sin(N\theta_r)=\sin(r\pi-\theta_r)=(-1)^{r+1}\sin\theta_r$, both edges carry the same weight, and the diagonal element in mode $r$ is

$$s_r=\left(u_1^{(r)}\right)^2+\left(u_N^{(r)}\right)^2=\frac{4\sin^2\theta_r}{N+1}.$$

Within the $2\times2$ problem of mode $r$ this gives

$$m_r=1+\delta s_r+2\cos\theta_r\,e^{-i\varphi}.$$

The remaining elements of $P$ couple different modes. They do not affect the gap to first order, for two reasons:

1. In a sufficiently small interval around $\varphi=0$, the levels of mode $r_*$ are separated from those of all other modes by a distance that does not depend on $\delta$. Coupling across such a distance shifts them in order $\delta^2$.
2. Outside this interval, every $|E|$ of the uniform ribbon exceeds its band edge by a fixed amount. The edge term has norm $\delta t$, so by Weyl's inequality it moves no level by more than $\delta t$. For sufficiently small $\delta$ these levels cannot become the band edge.

Inside the interval, write $\cos\theta_{r_*}=-b$ and $q=1+\delta s_{r_*}>0$. Then

$$|m_{r_*}|^2=(q-2b)^2+8qb\sin^2\frac{\varphi}{2},$$

so the minimum remains at $k=0$. To first order in $\delta$,

$$E_g=2t\left|1+2\cos\theta_{r_*}+\frac{4\delta\sin^2\theta_{r_*}}{N+1}\right|.$$

The edge term inside the bars is positive for $\delta>0$. It widens the gap if $1+2\cos\theta_{r_*}$ is positive and narrows it if this quantity is negative.

## 5. The three families

**$N=3p$.** The angle is $\theta_{r_*}=\pi-p\pi/(3p+1)$, which lies above $2\pi/3$. The uniform term is negative, and removing the bars reverses both signs:

$$E_g(3p)=t\left[4\cos\frac{p\pi}{3p+1}-2\right]-\frac{8\delta t}{3p+1}\sin^2\frac{p\pi}{3p+1}.$$

**$N=3p+1$.** The angle is $\theta_{r_*}=\pi-(p+1)\pi/(3p+2)$, which lies below $2\pi/3$. The uniform term is positive:

$$E_g(3p+1)=t\left[2-4\cos\frac{(p+1)\pi}{3p+2}\right]+\frac{8\delta t}{3p+2}\sin^2\frac{(p+1)\pi}{3p+2}.$$

**$N=3p+2$.** The uniform term is zero, $\sin^2\theta_{r_*}=\tfrac34$ and $N+1=3(p+1)$. For $\delta>0$,

$$E_g(3p+2)=\frac{2\delta t}{p+1}.$$

The first terms of the first two results are the uniform gaps $E_g^0(3p)$ and $E_g^0(3p+1)$.

## 6. When are the families ordered?

The order of the first-order expressions at equal $p$ depends on $\delta$. Let $n=3p+1\ge4$, $\varepsilon=\pi/(3n)$ and $\varepsilon'=\pi/[3(n+1)]$. Then $p\pi/(3p+1)=\pi/3-\varepsilon$ and $(p+1)\pi/(3p+2)=\pi/3+\varepsilon'$, which gives

$$\frac{E_g^0(3p)}{t}=2\left(\sqrt3\sin\varepsilon+\cos\varepsilon-1\right),\qquad \frac{E_g^0(3p+1)}{t}=2\left(\sqrt3\sin\varepsilon'+1-\cos\varepsilon'\right).$$

**Condition for $E_g(3p)>E_g(3p+2)$.** The first expression is a concave function of $\varepsilon$ on $[0,\pi/12]$ and is zero at $\varepsilon=0$. It therefore lies on or above the chord to $\varepsilon=\pi/12$, where its value is $2\sqrt2-2$:

$$\frac{E_g^0(3p)}{t}\ge(2\sqrt2-2)\frac{12\varepsilon}{\pi}=\frac{8(\sqrt2-1)}{n}.$$

The edge term reduces $E_g(3p)/t$ by at most $6\delta/n$, because $\sin^2(\pi/3-\varepsilon)\le\tfrac34$. Also, $E_g(3p+2)/t=6\delta/(3p+3)<6\delta/n$. The inequality therefore holds if $12\delta\le8(\sqrt2-1)$.

**Condition for $E_g(3p+1)>E_g(3p)$.** Both $1-\cos\varepsilon$ and $1-\cos\varepsilon'$ are positive, and $\sin\varepsilon-\sin\varepsilon'<\varepsilon-\varepsilon'$. Therefore

$$\frac{E_g^0(3p)-E_g^0(3p+1)}{t}<2\sqrt3(\varepsilon-\varepsilon')=\frac{2\pi}{\sqrt3\,n(n+1)}.$$

The edge terms act in the opposite direction. With $\sin^2(\pi/3+\varepsilon')\ge\tfrac34$ and $\sin^2(\pi/3-\varepsilon)\ge\tfrac12$, they contribute at least

$$\delta\left(\frac{6}{n+1}+\frac4n\right)>\frac{10\,\delta}{n+1}.$$

The inequality therefore holds if $\delta\ge\pi/(5\sqrt3\,n)$. Since $n\ge4$, the value $\pi/(20\sqrt3)$ suffices for every $p$.

Together, for all $p\ge1$,

$$\frac{\pi}{20\sqrt3}\le\delta\le\frac{2(\sqrt2-1)}{3}\quad\Longrightarrow\quad E_g(3p+1)>E_g(3p)>E_g(3p+2)>0.$$

The limits are 0.0907 and 0.276. They are sufficient conditions for ordering the first-order expressions.

## 7. Numerical illustration: a 7-AGNR and an LDA gap

Take a model ribbon with an assumed hopping $t=$ 2.7 eV and an assumed edge correction $\delta=$ 0.12. This $\delta$ lies inside the range just derived. For $N=7$, $p=2$ and $3p+2=8$, so

$$E_g(7)=t\left[2-4\cos\frac{3\pi}{8}\right]+\delta t\sin^2\frac{3\pi}{8}.$$

The uniform term is 1.27 eV and the edge term is 0.277 eV, which gives a gap of 1.54 eV. The table compares the three ribbons with $p=2$. Its last column comes from diagonalising the full $k=0$ Hamiltonian at the same $t$ and $\delta$.

| $N$ | Uniform gap (eV) | Edge term (eV) | First-order gap (eV) | Full $k=0$ gap (eV) |
|---|---:|---:|---:|---:|
| 6 | 1.33 | −0.226 | 1.11 | 1.12 |
| 7 | 1.27 | 0.277 | 1.54 | 1.54 |
| 8 | 0 | 0.216 | 0.216 | 0.207 |

Without the edge term, the 6-row ribbon has a larger gap than the 7-row ribbon. The edge term reverses this order.

Now suppose that a calculation in the local density approximation (LDA) returns a gap of 1.6 eV for the 7-AGNR. This reading is made up for the exercise. The first-order model gap lies 56 meV below it. Keeping $t$ fixed and solving the formula for the edge correction gives

$$\delta_{\rm fit}=\frac{E_{\rm LDA}/t-2+4\cos(3\pi/8)}{\sin^2(3\pi/8)},$$

which equals 0.144. This value also lies inside the range of Section 6, so the fitted model keeps the order $E_g(7)>E_g(6)>E_g(8)>0$. With $\delta_{\rm fit}$, full diagonalisation at $k=0$ gives 1.59 eV. Its difference from the LDA reading is the contribution of second and higher orders in $\delta_{\rm fit}$.